**Hönl-London factors tested against direct integration over molecular orientations**

The program tests \(S=(2J+1)(2J'+1)\begin{pmatrix}J'&1&J\\-\Lambda'&q&\Lambda\end{pmatrix}^2\) and its sum \(2J+1\) over the upper levels \(J'\). Here \(J\) and \(J'\) are the lower and upper total angular momenta, \(\Lambda\) and \(\Lambda'=\Lambda+q\) are signed projections on the molecular axis, and \(q\) is 0 for parallel and ±1 for perpendicular bands. Line strengths are computed by quadrature with rotor functions and a dipole turned by a Cartesian rotation matrix; the program asserts that all 172 compared values agree with the formula to better than \(10^{-10}\). It also asserts the signs of single amplitudes for three sample transitions, the explicit P, Q and R factors and both sum rules in exact arithmetic for \(J\) up to 6, and the branch sum symbolically. The operator algebra behind the explicit factors is tested by diagonalization for \(J=1\) to 3. For Σ to Π bands with equal transition moments for \(q=1\) and \(q=-1\), the program asserts that P and R lines reach the sum of the two signed upper states and Q lines the difference, each with twice the signed factor. The output for \(J=3\) shows a sum of 7 in each of four bands and a total of 14 for the complete Σ to Π doublet.

## Numerical check

```python
# Result under test: for a rotor line (J, Lam) -> (J2, Lam2), Lam2 = Lam + q,
#   S = (2J+1)(2J2+1) * 3j(J2 1 J; -Lam2 q Lam)^2,  sum of S over J2 = 2J+1.
# J, J2: lower and upper total angular momentum; Lam, Lam2: signed projections
# on the molecular axis; M, M2: projections on the laboratory axis;
# q = 0: parallel band, q = +1 or -1: perpendicular band.
# The strength is computed from its definition by integrating rotor functions
# with a dipole vector turned by an ordinary Cartesian rotation matrix.
from functools import lru_cache
import numpy as np
import sympy as sp
from sympy.physics.wigner import wigner_3j
from scipy.constants import physical_constants, angstrom


@lru_cache(maxsize=None)
def three_j(a, b, c, ma, mb, mc):
    if abs(ma) > a or abs(mb) > b or abs(mc) > c:
        return sp.Integer(0)
    return wigner_3j(a, b, c, ma, mb, mc)


def honl_london(J, Lam, J2, q):
    return (2*J + 1)*(2*J2 + 1)*three_j(J2, 1, J, -Lam - q, q, Lam)**2


def explicit_factor(J, Lam, q, branch):
    """Closed forms; branch = J2 - J. Valid for numbers and symbols."""
    if q == 0:
        return {1: lambda: ((J + 1)**2 - Lam**2)/(J + 1),
                0: lambda: (2*J + 1)*Lam**2/(J*(J + 1)),
                -1: lambda: (J**2 - Lam**2)/J}[branch]()
    L = q*Lam
    return {1: lambda: (J + 1 + L)*(J + 2 + L)/(2*(J + 1)),
            0: lambda: (2*J + 1)*(J - L)*(J + 1 + L)/(2*J*(J + 1)),
            -1: lambda: (J - L)*(J - 1 - L)/(2*J)}[branch]()


def spin_matrices(J):
    m = np.arange(-J, J + 1)
    raising = np.diag(np.sqrt(J*(J + 1) - m[:-1]*(m[:-1] + 1.0)), -1)
    return ((raising + raising.T)/2, (raising - raising.T)/2j,
            np.diag(m.astype(float)))


# Angular grid: exact for the products of rotor functions used below
n_grid = 12
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(n_grid)
circle = 2*np.pi*np.arange(n_grid)/n_grid
alpha, beta, gamma = [a.ravel() for a in np.meshgrid(
    circle, np.arccos(cos_nodes), circle, indexing="ij")]
weights = np.tile(np.repeat(cos_weights, n_grid), n_grid)
weights = weights*(2*np.pi/n_grid)**2
assert abs(weights.sum() - 8*np.pi**2) < 1e-10


def rotation_z(t):
    o, i = np.zeros_like(t), np.ones_like(t)
    return np.array([[np.cos(t), -np.sin(t), o],
                     [np.sin(t), np.cos(t), o], [o, o, i]])


def rotation_y(t):
    o, i = np.zeros_like(t), np.ones_like(t)
    return np.array([[np.cos(t), o, np.sin(t)],
                     [o, i, o], [-np.sin(t), o, np.cos(t)]])


body_to_lab = np.einsum("ijn,jkn,kln->iln", rotation_z(alpha),
                        rotation_y(beta), rotation_z(gamma))
# Cartesian body vectors whose only spherical component is q, with value 1
body_vector = {0: np.array([0, 0, 1.0]),
               1: np.array([-1, 1j, 0])/np.sqrt(2),
               -1: np.array([1, 1j, 0])/np.sqrt(2)}
lab_dipole = {q: np.einsum("ijn,j->in", body_to_lab, v)
              for q, v in body_vector.items()}


@lru_cache(maxsize=None)
def rotor(J, Lam):
    """Normalized rotor functions on the grid, one row for each M."""
    eigenvalues, vectors = np.linalg.eigh(spin_matrices(J)[1])
    phases = np.exp(-1j*np.outer(eigenvalues, beta))
    d = np.einsum("mk,kn,k->mn", vectors, phases, vectors[Lam + J].conj())
    M = np.arange(-J, J + 1)[:, None]
    return (np.sqrt((2*J + 1)/(8*np.pi**2))*d
            * np.exp(1j*(M*alpha + Lam*gamma)))


def amplitudes(J, Lam, J2, Lam2, q):
    """Laboratory x, y, z dipole elements, indices (component, M2, M)."""
    bra = rotor(J2, Lam2).conj()*weights
    ket = rotor(J, Lam).T
    return np.array([(bra*component) @ ket for component in lab_dipole[q]])


def strength(a):
    return float(np.sum(np.abs(a)**2))


# Rotor functions are orthonormal
overlap = (rotor(3, 1).conj()*weights) @ rotor(3, 1).T
assert np.allclose(overlap, np.eye(7), atol=1e-11)

# Line strengths from the definition against the squared 3j formula
largest_error, n_compared = 0.0, 0
for J in range(4):
    for Lam in range(-J, J + 1):
        for q in (-1, 0, 1):
            for J2 in range(5):
                if abs(Lam + q) > J2:
                    continue
                direct = strength(amplitudes(J, Lam, J2, Lam + q, q))
                error = abs(direct - float(honl_london(J, Lam, J2, q)))
                largest_error = max(largest_error, error)
                n_compared += 1
assert largest_error < 1e-10
# A projection change different from q is forbidden
assert strength(amplitudes(2, 1, 3, 1, 1)) < 1e-20

# Single amplitudes, sign included, against the product of two 3j symbols
for J, Lam, J2, q in ((2, 1, 3, 1), (2, 1, 2, 0), (3, -1, 2, -1)):
    x, y, z = amplitudes(J, Lam, J2, Lam + q, q)
    spherical = {1: -(x + 1j*y)/np.sqrt(2), 0: z,
                 -1: (x - 1j*y)/np.sqrt(2)}
    for p, table in spherical.items():
        for M2 in range(-J2, J2 + 1):
            for M in range(-J, J + 1):
                sign = -1 if (M2 - Lam - q) % 2 else 1
                formula = (sign*np.sqrt((2*J + 1)*(2*J2 + 1))
                           * float(three_j(J2, 1, J, -M2, p, M))
                           * float(three_j(J2, 1, J, -Lam - q, q, Lam)))
                assert abs(table[M2 + J2, M + J] - formula) < 1e-11

# Exact checks: explicit factors and both sum rules
for J in range(7):
    for Lam in range(-J, J + 1):
        for q in (-1, 0, 1):
            total = sp.Integer(0)
            for J2 in range(abs(J - 1), J + 2):
                value = honl_london(J, Lam, J2, q)
                total += value
                if J > 0 or J2 == 1:
                    closed = explicit_factor(sp.Integer(J), sp.Integer(Lam),
                                             q, J2 - J)
                    assert sp.simplify(value - closed) == 0
            assert sp.simplify(total - (2*J + 1)) == 0
            # here (J, Lam) is the upper level and the lower one is summed
            reverse = sum(honl_london(Jl, Lam - q, J, q)
                          for Jl in range(abs(J - 1), J + 2)
                          if abs(Lam - q) <= Jl)
            assert sp.simplify(reverse - (2*J + 1)) == 0
Js, Ls = sp.symbols("J Lam", positive=True)
for q in (-1, 0, 1):
    branch_sum = sum(explicit_factor(Js, Ls, q, b) for b in (-1, 0, 1))
    assert sp.simplify(branch_sum - (2*Js + 1)) == 0

# Weights of a product state in the eigenspaces of X = J.s with s = 1
for J in (1, 2, 3):
    X = sum(np.kron(a, b) for a, b in zip(spin_matrices(J), spin_matrices(1)))
    values, vectors = np.linalg.eigh(X)
    expected = np.sort([J]*(2*J + 3) + [-1]*(2*J + 1) + [-J - 1]*(2*J - 1))
    assert np.allclose(values, expected, atol=1e-11)
    for Lam in range(-J, J + 1):
        for q in (0, 1):
            k = (Lam + J)*3 + q + 1
            second = (J*(J + 1) - Lam**2 if q == 0 else
                      Lam**2 + (J*(J + 1) - Lam*(Lam + 1))/2)
            assert abs(X[k, k] - q*Lam) < 1e-11
            assert abs((X @ X)[k, k] - second) < 1e-11
            for branch, x in ((1, J), (0, -1), (-1, -J - 1)):
                chosen = np.abs(values - x) < 1e-8
                weight = np.sum(np.abs(vectors[k, chosen])**2)
                closed = explicit_factor(J, Lam, q, branch)
                assert abs((2*J + 1)*weight - closed) < 1e-10

# Sigma -> Pi: sum and difference of the two upper states Lam2 = +1, -1
doublet = {}
for J in (1, 2, 3):
    for J2 in range(max(1, J - 1), J + 2):
        plus = amplitudes(J, 0, J2, 1, 1)
        minus = amplitudes(J, 0, J2, -1, -1)
        pair = (strength((plus + minus)/np.sqrt(2)),
                strength((plus - minus)/np.sqrt(2)))
        doublet[J, J2 - J] = pair
        twice = 2*float(honl_london(J, 0, J2, 1))
        target = (0, twice) if J2 == J else (twice, 0)
        assert np.allclose(pair, target, atol=1e-10)

# Worked example: round model parameters
J = 3
origin, B_lower, B_upper, moment = 3.0, 2.0e-4, 1.8e-4, 0.50
branches = (("P", -1), ("Q", 0), ("R", 1))
print(f"Band origin: {origin:.5f} eV")
print(f"Lower rotational constant B: {B_lower:.2e} eV")
print(f"Upper rotational constant B': {B_upper:.2e} eV")
print(f"Transition moment |mu_q|: {moment:.2f} e angstrom")
print(f"Lower level J: {J} (dimensionless)")
print("Honl-London factors (dimensionless):")
for Lam, Lam2 in ((1, 1), (0, 1), (1, 2), (1, 0)):
    S = [float(honl_london(J, Lam, J + b, Lam2 - Lam)) for _, b in branches]
    print(f" Lam {Lam}->{Lam2}: P {S[0]:.4f}  Q {S[1]:.4f}  "
          f"R {S[2]:.4f}  sum {sum(S):.4f}")
print("Line energies (eV), same for every band of the model:")
for name, b in branches:
    J2 = J + b
    energy = origin + B_upper*J2*(J2 + 1) - B_lower*J*(J + 1)
    print(f" {name}({J}): {energy:.5f} eV")
print("Line strengths (e^2 angstrom^2):")
for Lam, Lam2 in ((1, 1), (1, 2)):
    lines = [moment**2*float(honl_london(J, Lam, J + b, Lam2 - Lam))
             for _, b in branches]
    print(f" Lam {Lam}->{Lam2}: P {lines[0]:.4f}  Q {lines[1]:.4f}  "
          f"R {lines[2]:.4f}  sum {sum(lines):.4f}")
bohr = physical_constants["Bohr radius"][0]/angstrom
print(f"Bohr radius: {bohr:.6f} angstrom")
print(f"Total strength of Lam 1->2: {sum(lines)/bohr**2:.4f} atomic units")
print("Sigma->Pi by quadrature, in units of mu_perp^2:")
for name, b in branches:
    s, d = [abs(v) for v in doublet[J, b]]
    print(f" {name}({J}): to sum state {s:.4f}, to difference state {d:.4f}")
doublet_total = sum(sum(doublet[J, b]) for _, b in branches)
print(f" Total over both upper states: {doublet_total:.4f}")
print(f"Line strengths compared with quadrature: {n_compared} (count)")
print(f"Largest deviation below 1e-10: {largest_error < 1e-10}")
print("success")
```

It prints:

```
Band origin: 3.00000 eV
Lower rotational constant B: 2.00e-04 eV
Upper rotational constant B': 1.80e-04 eV
Transition moment |mu_q|: 0.50 e angstrom
Lower level J: 3 (dimensionless)
Honl-London factors (dimensionless):
 Lam 1->1: P 2.6667  Q 0.5833  R 3.7500  sum 7.0000
 Lam 0->1: P 1.0000  Q 3.5000  R 2.5000  sum 7.0000
 Lam 1->2: P 0.3333  Q 2.9167  R 3.7500  sum 7.0000
 Lam 1->0: P 2.0000  Q 3.5000  R 1.5000  sum 7.0000
Line energies (eV), same for every band of the model:
 P(3): 2.99868 eV
 Q(3): 2.99976 eV
 R(3): 3.00120 eV
Line strengths (e^2 angstrom^2):
 Lam 1->1: P 0.6667  Q 0.1458  R 0.9375  sum 1.7500
 Lam 1->2: P 0.0833  Q 0.7292  R 0.9375  sum 1.7500
Bohr radius: 0.529177 angstrom
Total strength of Lam 1->2: 6.2494 atomic units
Sigma->Pi by quadrature, in units of mu_perp^2:
 P(3): to sum state 2.0000, to difference state 0.0000
 Q(3): to sum state 0.0000, to difference state 7.0000
 R(3): to sum state 5.0000, to difference state 0.0000
 Total over both upper states: 14.0000
Line strengths compared with quadrature: 172 (count)
Largest deviation below 1e-10: True
success
```
